**Silyl: from hyperfine coupling to bond angle**

The program examines the relation cos θ = −(1 − s_n)/(2 + s_n), where θ is the H–Si–H angle and s_n is the 3s share of the radical hybrid, found by dividing the silicon-29 coupling by that of a full 3s electron. It asserts that the contact-field law agrees with direct quadrature and that the angle law agrees with hybrids built by projection and symmetric orthonormalization. It also asserts that a radial solver and an independent Gaussian calculation give the same 3s density at the nucleus of Si²⁺ within 1.5 per cent. For 266 G, the Slater-exchange silicon atom gives a 16.4 per cent 3s share and an angle of 112.7°. A Hartree–Fock atom gives 22.0 per cent and 110.6°, so the share depends strongly on the reference. A separate UMP2 calculation gives an equilibrium angle of 111.2°. The B3LYP coupling at that geometry is 170 G, well below the given value, and the planar radical retains 54 G from spin polarization alone.

## Numerical check

```python
"""Silyl radical SiH3: 3s share and bond angle from the 29Si coupling.
Result under test: s_n = |a| / a_3s and
    cos(theta) = -(1 - s_n) / (2 + s_n),
where a is the isotropic 29Si coupling, a_3s the coupling of one full 3s
electron, s_n the 3s share of the radical hybrid, theta the H-Si-H angle.
The contact law a = (2/3) mu0 |g_N| mu_N |psi(0)|^2 is tested as well.
Atomic units are used inside the electronic-structure parts, except that
molecular geometries are in angstrom and degrees and couplings in gauss.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import eval_legendre, roots_jacobi
from pyscf import gto, scf, dft, mp
from pyscf.lo.iao import iao, reference_mol

COUPLING = 266.0          # gauss, given magnitude
MOMENT = 0.5553           # |29Si moment| in nuclear magnetons, spin 1/2
G_NUCLEUS = MOMENT / 0.5
Z_SI = 14
bohr = const.physical_constants["Bohr radius"][0]
mu_n = const.physical_constants["nuclear magneton"][0]
mu_b = const.physical_constants["Bohr magneton"][0]
g_e = abs(const.physical_constants["electron g factor"][0])
GAUSS_PER_DENSITY = (2 / 3 * const.mu_0 * G_NUCLEUS * mu_n
                     / bohr**3 * 1e4)
MHZ_PER_GAUSS = g_e * mu_b / const.h * 1e-4 * 1e-6


def angle_from_share(s_n):
    return np.degrees(np.arccos(-(1 - s_n) / (2 + s_n)))


# ---- contact law: average the field of a small magnetised sphere ----
def averaged_field(radius):
    """Mean B_z over a hydrogen 1s density, with mu0 = moment = 1."""
    cosines, weights = np.polynomial.legendre.leggauss(12)

    def shell(r):
        if r < radius:
            field = np.full_like(cosines, 2 / (4 * np.pi * radius**3))
        else:
            field = (3 * cosines**2 - 1) / (4 * np.pi * r**3)
        density = np.exp(-2 * r) / np.pi
        return 2 * np.pi * r**2 * density * np.dot(weights, field)
    return quad(shell, 0, radius)[0] + quad(shell, radius, 20)[0]


field_numeric = averaged_field(1e-4)
field_law = 2 / 3 / np.pi
assert abs(field_numeric / field_law - 1) < 5e-4  # finite sphere radius


# ---- angle law: build the hybrids without using the law ----
def constructed_angle(s_n):
    lone = np.array([np.sqrt(s_n), 0, 0, np.sqrt(1 - s_n)])
    seeds = []
    for phi in 2 * np.pi * np.arange(3) / 3:
        seeds.append([0.6, 0.7 * np.cos(phi), 0.7 * np.sin(phi), -0.3])
    seeds = np.array(seeds).T
    seeds = seeds - np.outer(lone, lone @ seeds)
    values, vectors = np.linalg.eigh(seeds.T @ seeds)
    hybrids = seeds @ (vectors / np.sqrt(values)) @ vectors.T
    p1, p2 = hybrids[1:, 0], hybrids[1:, 1]
    cosine = p1 @ p2 / np.linalg.norm(p1) / np.linalg.norm(p2)
    return np.degrees(np.arccos(cosine))


for trial in (0.0, 0.08, 0.16, 0.25, 0.4):
    assert abs(constructed_angle(trial) - angle_from_share(trial)) < 1e-7


# ---- radial atom with Slater exchange on a mapped Lobatto grid ----
def slater_atom(occupations, tail, order=140, r_max=40.0, scale=1.0):
    """Return |psi(0)|^2 and energy of the highest occupied s orbital."""
    inner = roots_jacobi(order - 1, 1, 1)[0]
    x = np.concatenate(([-1.0], inner, [1.0]))
    p = eval_legendre(order, x)
    w = 2 / (order * (order + 1) * p**2)
    gap = x[:, None] - x[None, :]
    np.fill_diagonal(gap, 1.0)
    deriv = p[:, None] / p[None, :] / gap
    np.fill_diagonal(deriv, 0.0)
    deriv[0, 0] = -order * (order + 1) / 4
    deriv[-1, -1] = order * (order + 1) / 4
    a = 2 * scale / r_max
    r_all = scale * (1 + x) / (1 - x + a)
    jac = scale * (2 + a) / (1 - x + a)**2
    stiff = (deriv.T @ np.diag(w / jac) @ deriv)[1:-1, 1:-1]
    mass = (w * jac)[1:-1]
    r = r_all[1:-1]
    root = np.sqrt(mass)
    kinetic = 0.5 * stiff / np.outer(root, root)
    electrons = sum(sum(v) for v in occupations.values())
    ion = Z_SI - electrons + 1
    v = -(ion + (Z_SI - ion) * np.exp(-r / 0.5)) / r
    change = 1.0
    for _ in range(400):
        radial_density = np.zeros_like(r)
        for l, occ in occupations.items():
            h = kinetic + np.diag(v + l * (l + 1) / (2 * r**2))
            energy, vec = np.linalg.eigh(h)
            u = vec[:, :len(occ)] / root[:, None]
            radial_density += u**2 @ np.array(occ, float)
            if l == 0:
                u_s, e_s = u[:, -1], energy[len(occ) - 1]
        hartree = (np.linalg.solve(stiff, mass * radial_density / r) / r
                   + electrons / r_max)
        rho = radial_density / (4 * np.pi * r**2)
        new = -Z_SI / r + hartree - 1.5 * np.cbrt(3 * rho / np.pi)
        if tail:
            new = np.minimum(new, -ion / r)
        change = np.max(np.abs(r * (new - v)))
        if change < 1e-8:
            break
        v = 0.7 * v + 0.3 * new
    assert change < 1e-5
    slope = deriv[0, 1:-1] @ u_s / jac[0]
    return slope**2 / (4 * np.pi), e_s


# ---- Gaussian basis with steep s functions for contact densities ----
steep_basis = [[0, [0.06 * 2.5**k, 1.0]] for k in range(23)]
steep_basis += [[1, [0.05 * 2.5**k, 1.0]] for k in range(11)]


def atom_contact(mf, mol):
    index = np.where(mf.mo_occ > 1.5)[0]
    highest = index[np.argmax(mf.mo_energy[index])]
    ao = mol.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
    return float((ao @ mf.mo_coeff[:, highest])**2)


ion_mol = gto.M(atom="Si 0 0 0", basis={"Si": steep_basis}, charge=2,
                spin=0, verbose=0)
ion_mf = dft.RKS(ion_mol)
ion_mf.xc = "1.5*LDA,"
ion_mf.grids.level = 4
ion_mf.kernel()
assert ion_mf.converged
ion_gaussian = atom_contact(ion_mf, ion_mol)
ion_radial = slater_atom({0: [2, 2, 2], 1: [6]}, tail=False)[0]
# finite Gaussian sets cannot form the exact nuclear cusp
assert abs(ion_gaussian / ion_radial - 1) < 0.015

density_slater, energy_3s = slater_atom({0: [2, 2, 2], 1: [6, 2]}, True)
full_slater = GAUSS_PER_DENSITY * density_slater
share = COUPLING / full_slater
bond_share = (1 - share) / 3
angle = angle_from_share(share)
assert 0.14 < share < 0.19
assert abs(angle - 113) < 1.0
step = 1e-4
slope_numeric = (constructed_angle(share + step)
                 - constructed_angle(share - step)) / (2 * step)
slope_law = -np.degrees(3 / ((2 + share)**2 * np.sin(np.radians(angle))))
assert abs(slope_numeric / slope_law - 1) < 1e-5

atom_mol = gto.M(atom="Si 0 0 0", basis={"Si": steep_basis}, spin=2,
                 verbose=0)
atom_mf = scf.ROHF(atom_mol)
atom_mf.kernel()
if not atom_mf.converged:
    start, filled = atom_mf.mo_coeff, atom_mf.mo_occ
    atom_mf = atom_mf.newton()
    atom_mf.kernel(start, filled)
assert atom_mf.converged
density_hf = atom_contact(atom_mf, atom_mol)
full_hf = GAUSS_PER_DENSITY * density_hf
share_hf = COUPLING / full_hf


# ---- the molecule: geometry, coupling and orbital composition ----
def silyl_atoms(length, theta):
    sine = min(1.0, 2 * np.sin(np.radians(theta) / 2) / np.sqrt(3))
    height = -length * np.sqrt(1 - sine**2)
    atoms = [["Si", (0.0, 0.0, 0.0)]]
    for phi in 2 * np.pi * np.arange(3) / 3:
        atoms.append(["H", (length * sine * np.cos(phi),
                            length * sine * np.sin(phi), height)])
    return atoms


def mp2_energy(length, theta):
    mol = gto.M(atom=silyl_atoms(length, theta), basis="6-311g**",
                spin=1, verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    correlation = mp.UMP2(mf, frozen=5).kernel()[0]
    return mf.e_tot + correlation


r0, t0, dr, dt = 1.48, 111.0, 0.02, 2.0
offsets = [(0, 0), (1, 0), (-1, 0), (0, 1), (0, -1), (1, 1)]
energies = [mp2_energy(r0 + i * dr, t0 + j * dt) for i, j in offsets]
design = np.array([[1, i, j, i * i / 2, j * j / 2, i * j]
                   for i, j in offsets], float)
c = np.linalg.solve(design, np.array(energies))
hessian = np.array([[c[3], c[5]], [c[5], c[4]]])
assert np.all(np.linalg.eigvalsh(hessian) > 0)
move = -np.linalg.solve(hessian, c[1:3])
length_opt, angle_opt = r0 + move[0] * dr, t0 + move[1] * dt
assert 105 < angle_opt < 119
# anharmonicity of the fitted surface sets this energy tolerance
assert mp2_energy(length_opt, angle_opt) < min(energies) + 2e-5

h_basis = gto.basis.load("6-311g**", "H")
si_basis = steep_basis + [[2, [0.9, 1.0]], [2, [0.3, 1.0]]]


def silyl_coupling(theta):
    """Total and direct coupling in gauss, and SOMO shares."""
    mol = gto.M(atom=silyl_atoms(length_opt, theta), spin=1, verbose=0,
                basis={"Si": si_basis, "H": h_basis})
    mf = dft.UKS(mol)
    mf.xc = "b3lyp"
    mf.grids.level = 2
    mf.kernel()
    assert mf.converged
    dm_a, dm_b = mf.make_rdm1()
    overlap = mol.intor("int1e_ovlp")
    ao = mol.eval_gto("GTOval_sph", np.zeros((1, 3)))[0]
    total = GAUSS_PER_DENSITY * float(ao @ (dm_a - dm_b) @ ao)
    # natural orbitals: one of them holds exactly one electron
    occupation, natural = eigh(overlap @ (dm_a + dm_b) @ overlap, overlap)
    single = np.argmin(np.abs(occupation - 1))
    assert abs(occupation[single] - 1) < 1e-5
    somo = natural[:, single]
    direct = GAUSS_PER_DENSITY * float(ao @ somo)**2
    occupied = mf.mo_coeff[0][:, mf.mo_occ[0] > 0.5]
    local = np.asarray(iao(mol, occupied))
    val, vec = np.linalg.eigh(local.T @ overlap @ local)
    local = local @ (vec / np.sqrt(val)) @ vec.T
    weights = (local.T @ overlap @ somo)**2
    assert abs(weights.sum() - 1) < 1e-4
    labels = reference_mol(mol).ao_labels(fmt=None)
    s_part = sum(q for q, lab in zip(weights, labels)
                 if lab[0] == 0 and "s" in lab[2])
    p_part = sum(q for q, lab in zip(weights, labels)
                 if lab[0] == 0 and "p" in lab[2])
    return total, direct, s_part, p_part


total, direct, s_part, p_part = silyl_coupling(angle_opt)
flat_total, flat_direct, flat_s, flat_p = silyl_coupling(120.0)
assert abs(flat_direct) < 1.0
assert flat_s < 1e-3
assert abs(total) > abs(flat_total)
hybrid_share = s_part / (s_part + p_part)

print(f"Given 29Si coupling: {COUPLING:.1f} G")
print(f"Given coupling, converted: {COUPLING * MHZ_PER_GAUSS:.1f} MHz")
print(f"Input |29Si moment|: {MOMENT:.4f} nuclear magnetons")
print(f"Contact factor: {GAUSS_PER_DENSITY:.2f} G bohr^3")
print(f"Contact field, quadrature / law: {field_numeric/field_law:.5f}")
print(f"Si2+ 3s density, radial: {ion_radial:.4f} bohr^-3")
print(f"Si2+ 3s density, Gaussian: {ion_gaussian:.4f} bohr^-3")
print("-- Slater-exchange silicon atom as reference --")
print(f"3s orbital energy: {energy_3s:.4f} hartree")
print(f"3s density at nucleus: {density_slater:.4f} bohr^-3")
print(f"Coupling of a full 3s electron: {full_slater:.1f} G")
print(f"3s share of radical hybrid: {100 * share:.2f} per cent")
print(f"3s share of each bond hybrid: {100 * bond_share:.2f} per cent")
print(f"cos(theta): {np.cos(np.radians(angle)):.4f}")
print(f"H-Si-H angle from law: {angle:.2f} degrees")
print(f"Angle from built hybrids: {constructed_angle(share):.2f} degrees")
print(f"Angle change per +1 per cent 3s: {slope_law/100:.3f} degrees")
print(f"Angle at zero 3s share: {angle_from_share(0):.2f} degrees")
print(f"Angle at 25 per cent 3s: {angle_from_share(0.25):.2f} degrees")
print("-- Hartree-Fock silicon atom as reference --")
print(f"3s density at nucleus: {density_hf:.4f} bohr^-3")
print(f"Coupling of a full 3s electron: {full_hf:.1f} G")
print(f"3s share of radical hybrid: {100 * share_hf:.2f} per cent")
print(f"H-Si-H angle from law: {angle_from_share(share_hf):.2f} degrees")
print("-- SiH3 geometry, frozen-core UMP2/6-311G** --")
print(f"Si-H length: {length_opt:.4f} angstrom")
print(f"H-Si-H angle: {angle_opt:.2f} degrees")
print("-- SiH3 at that geometry, unrestricted B3LYP --")
print(f"Total 29Si coupling: {total:.1f} G")
print(f"Direct part from singly occupied orbital: {direct:.1f} G")
print(f"Spin-polarisation part: {total - direct:.1f} G")
print(f"Si s share of that orbital: {100 * s_part:.2f} per cent")
print(f"Si p share of that orbital: {100 * p_part:.2f} per cent")
print(f"Remainder on hydrogen: {100*(1-s_part-p_part):.2f} per cent")
print(f"s/(s+p) on silicon: {100 * hybrid_share:.2f} per cent")
print(f"Angle law with s/(s+p): {angle_from_share(hybrid_share):.2f} deg")
print("-- planar SiH3, same bond length, unrestricted B3LYP --")
print(f"Total 29Si coupling: {flat_total:.1f} G")
print(f"Direct part: {flat_direct:.2f} G")
print("-- relativistic scale, coefficient not included --")
print(f"(Z alpha)^2: {100*(Z_SI*const.fine_structure)**2:.2f} per cent")
print("all good")
```

Output:

```
Given 29Si coupling: 266.0 G
Given coupling, converted: 745.5 MHz
Input |29Si moment|: 0.5553 nuclear magnetons
Contact factor: 317.13 G bohr^3
Contact field, quadrature / law: 0.99985
Si2+ 3s density, radial: 6.5085 bohr^-3
Si2+ 3s density, Gaussian: 6.5032 bohr^-3
-- Slater-exchange silicon atom as reference --
3s orbital energy: -0.4990 hartree
3s density at nucleus: 5.1198 bohr^-3
Coupling of a full 3s electron: 1623.6 G
3s share of radical hybrid: 16.38 per cent
3s share of each bond hybrid: 27.87 per cent
cos(theta): -0.3864
H-Si-H angle from law: 112.73 degrees
Angle from built hybrids: 112.73 degrees
Angle change per +1 per cent 3s: -0.398 degrees
Angle at zero 3s share: 120.00 degrees
Angle at 25 per cent 3s: 109.47 degrees
-- Hartree-Fock silicon atom as reference --
3s density at nucleus: 3.8096 bohr^-3
Coupling of a full 3s electron: 1208.1 G
3s share of radical hybrid: 22.02 per cent
H-Si-H angle from law: 110.56 degrees
-- SiH3 geometry, frozen-core UMP2/6-311G** --
Si-H length: 1.4747 angstrom
H-Si-H angle: 111.15 degrees
-- SiH3 at that geometry, unrestricted B3LYP --
Total 29Si coupling: 170.2 G
Direct part from singly occupied orbital: 154.1 G
Spin-polarisation part: 16.1 G
Si s share of that orbital: 11.94 per cent
Si p share of that orbital: 83.53 per cent
Remainder on hydrogen: 4.53 per cent
s/(s+p) on silicon: 12.51 per cent
Angle law with s/(s+p): 114.31 deg
-- planar SiH3, same bond length, unrestricted B3LYP --
Total 29Si coupling: 54.3 G
Direct part: 0.00 G
-- relativistic scale, coefficient not included --
(Z alpha)^2: 1.04 per cent
all good
```
